# Why a Lip Hotter than the Melt Keeps Gallium Droplets Away: a numerical check

```python
# Result under test: liquid gallium on the lip of an effusion crucible grows only
# if the incident flux phi*J_eq(T_melt) exceeds J_eq(T_lip). For an open crucible
# with dry walls phi < 1, so a lip at or above the melt temperature stays dry.
# J_eq(T) = p(T)/sqrt(2 pi m k T): equilibrium evaporation flux (cm^-2 s^-1)
# p(T): vapour pressure; L: latent heat per atom; phi: incident flux / J_eq(T_melt)
# F(z): view factor from a cylinder wall element to a disc at axial distance z
# T*: lip temperature at which condensation and evaporation balance
# Internal quantities are in cgs units, except film rates (nm/s) and r_crit (nm).
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad, solve_ivp
from scipy.optimize import brentq

k = const.k * 1e7
eV = const.e * 1e7
torr = const.torr * 10
amu = const.atomic_mass * 1e3

# Rough typical properties of gallium and round cell parameters
m = 69.72 * amu
L = 2.7 * eV
p_ref, T_ref = 1e-3 * torr, 1210.0
density, gamma = 5.6, 700.0
omega = m / density
T_melt, T_cold, T_hot = 1200.0, 1050.0, 1250.0
R, depth, wafer = 1.0, 4.0, 20.0


def pressure(T, latent=L):
    return p_ref * np.exp(-latent / k * (1 / T - 1 / T_ref))


def J_eq(T, latent=L):
    return pressure(T, latent) / np.sqrt(2 * np.pi * m * k * T)


def view(z):
    h = z / (2 * R)
    return (h * h + 0.5) / np.sqrt(h * h + 1) - h


def wall_flux(D, n=400, wet_width=0.0, wet_emission=0.0):
    """Relative incident flux on wall cells, and at the rim."""
    edges = np.linspace(0, D, n + 1)
    x = 0.5 * (edges[1:] + edges[:-1])

    def weights(points):
        u = edges[None, :] - points[:, None]
        cumulative = np.sign(u) * (0.5 - view(np.abs(u)))
        return np.diff(cumulative, axis=1)

    W = weights(x)
    dry = (x < D - wet_width).astype(float)
    source = dry * view(x) + (1 - dry) * wet_emission
    emitted = np.linalg.solve(np.eye(n) - dry[:, None] * W, source)
    incident = view(x) + W @ emitted
    rim = view(D) + (weights(np.array([D])) @ emitted)[0]
    return x, incident, rim


def threshold(phi, latent=L):
    target = np.log(phi * J_eq(T_melt, latent))
    return brentq(lambda T: np.log(J_eq(T, latent)) - target, 600, 1300)


def trace_atoms(slope, n_atoms, rng, bins=10):
    """Monte Carlo flux on the wall of a crucible of radius R + slope*z."""
    x = R * np.sqrt(rng.random(n_atoms))
    y = np.zeros(n_atoms)
    z = np.zeros(n_atoms)
    u, psi = rng.random(n_atoms), 2 * np.pi * rng.random(n_atoms)
    dx, dy = np.sqrt(1 - u) * np.cos(psi), np.sqrt(1 - u) * np.sin(psi)
    dz = np.sqrt(u)
    edges = np.linspace(0, depth, bins + 1)
    hits = np.zeros(bins)
    q = np.sqrt(1 + slope**2)
    while x.size:
        r = R + slope * z
        a = dx**2 + dy**2 - slope**2 * dz**2
        b = x * dx + y * dy - slope * r * dz
        c = x**2 + y**2 - r**2
        t = (-b + np.sqrt(np.maximum(b * b - a * c, 0))) / a
        z_new = np.where(t > 0, z + t * dz, np.sign(dz) * np.inf)
        keep = (z_new > 0) & (z_new < depth)
        angle = np.arctan2((y + t * dy)[keep], (x + t * dx)[keep])
        z = z_new[keep]
        hits += np.histogram(z, edges)[0]
        r = R + slope * z
        ca, sa = np.cos(angle), np.sin(angle)
        x, y = r * ca, r * sa
        u, psi = rng.random(z.size), 2 * np.pi * rng.random(z.size)
        cn = np.sqrt(u)
        t1, t2 = np.sqrt(1 - u) * np.cos(psi), np.sqrt(1 - u) * np.sin(psi)
        dx = -cn * ca / q - t1 * sa + t2 * slope * ca / q
        dy = -cn * sa / q + t1 * ca + t2 * slope * sa / q
        dz = cn * slope / q + t2 / q
    radii = R + slope * edges
    area = np.pi * (radii[1:] + radii[:-1]) * np.diff(edges) * q
    return hits / area / (n_atoms / (np.pi * R**2))


# Kinetic flux from the Maxwell distribution
v_th = np.sqrt(k * T_melt / m)
mean_v = quad(lambda s: s * np.exp(-s * s / 2) / np.sqrt(2 * np.pi), 0, 12)[0]
n_gas = pressure(T_melt) / (k * T_melt)
assert abs(n_gas * v_th * mean_v / J_eq(T_melt) - 1) < 1e-8

# Clapeyron equation with the liquid volume retained
for T_end in (T_cold, T_hot):
    sol = solve_ivp(lambda T, w: [L / (T * (k * T - omega * np.exp(w[0])))],
                    (T_melt, T_end), [np.log(pressure(T_melt))],
                    rtol=1e-10, atol=1e-11)
    assert abs(sol.y[0, -1] - np.log(pressure(T_end))) < 1e-6
slope_num = (np.log(J_eq(1200.5)) - np.log(J_eq(1199.5)))
slope_formula = L / (k * T_melt**2) - 1 / (2 * T_melt)
assert abs(slope_num / slope_formula - 1) < 1e-5 and slope_formula > 0

# View factor by direct integration over the melt disc
for z0 in (0.7, 2.0, 4.0):
    def integrand(angle, r):
        d2 = r * r + R * R - 2 * r * R * np.cos(angle) + z0 * z0
        return (R - r * np.cos(angle)) * z0 * r / (np.pi * d2**2)
    direct = dblquad(integrand, 0, R, 0, 2 * np.pi)[0]
    assert abs(direct - view(z0)) < 1e-6

# Integral equation against individual atom paths, and other crucible shapes
x, phi_wall, phi_lip = wall_flux(depth)
assert abs(wall_flux(depth, 800)[2] - phi_lip) < 5e-4
rng = np.random.default_rng(7)
mc = trace_atoms(0.0, 300000, rng)
phi_bins = phi_wall.reshape(10, -1).mean(axis=1)
mc_error = np.max(np.abs(mc / phi_bins - 1))
assert mc_error < 0.03
mc_flared = trace_atoms(0.1, 300000, rng)
mc_narrow = trace_atoms(-0.1, 300000, rng)
for flux in (mc, mc_flared, mc_narrow):
    assert flux.max() < 1
    assert flux[-1] * J_eq(T_melt) < J_eq(T_hot)
    assert flux[-1] * J_eq(T_melt) > J_eq(T_cold)

# A lip that is already wet and hot loses gallium at every point
E_hot = J_eq(T_hot) / J_eq(T_melt)
xw, incident_wet, _ = wall_flux(depth, wet_width=0.5, wet_emission=E_hot)
band = xw > depth - 0.5
assert incident_wet[band].max() < E_hot

# Threshold and its simple estimate
T_star = threshold(phi_lip)
T_simple = 1 / (1 / T_melt + k / L * np.log(1 / phi_lip))
assert T_star < T_melt and abs(T_star - T_simple) < 3

# Curvature energy per added atom by finite difference
r_drop = 1e-4
N_drop = 4 * np.pi * r_drop**3 / (3 * omega)
sphere_area = lambda N: (36 * np.pi)**(1 / 3) * (N * omega)**(2 / 3)
dN = 1e-4 * N_drop
dE = gamma * (sphere_area(N_drop + dN) - sphere_area(N_drop - dN)) / (2 * dN)
assert abs(dE / (2 * gamma * omega / r_drop) - 1) < 1e-6

# Film rates and beam at the wafer
J_m, J_in = J_eq(T_melt), phi_lip * J_eq(T_melt)
rate_cold = omega * (J_in - J_eq(T_cold)) * 1e7
rate_hot = omega * (J_in - J_eq(T_hot)) * 1e7
S_cold, S_hot = J_in / J_eq(T_cold), J_in / J_eq(T_hot)
r_crit = 2 * gamma * omega / (k * T_cold * np.log(S_cold)) * 1e7
assert rate_cold > 0 > rate_hot
beam_melt = J_m * R**2 / (R**2 + wafer**2)
beam_num = J_m * quad(lambda r: 2 * r * wafer**2 / (r * r + wafer**2)**2, 0, R)[0]
assert abs(beam_num / beam_melt - 1) < 1e-8
edges = np.linspace(0, depth, len(x) + 1)
beam_wall = J_m * np.sum(phi_wall * np.diff(R**2 / (R**2 + (wafer - edges)**2)))
site_density = 2 / (0.565e-7)**2

# Neglected effects
free_path = 1 / (np.sqrt(2) * np.pi * (0.4e-7)**2 * n_gas)
assert free_path > depth
kelvin = np.exp(dE / (k * T_cold)) - 1
heat_capacity = np.exp(-(np.log(T_cold / T_melt) + T_melt / T_cold - 1)) - 1
shift_L = threshold(phi_lip, 2.6 * eV) - T_star
shift_stick = threshold(0.9 * phi_lip) - T_star

print(f"Latent heat (rough): {L/eV:.2f} eV per atom")
print(f"Reference pressure (rough): {p_ref/torr:.1e} Torr at {T_ref:.0f} K")
print(f"Liquid density (rough): {density:.1f} g/cm3")
print(f"Surface tension (rough): {gamma:.0f} erg/cm2")
print(f"Atomic volume: {omega:.3e} cm3")
print(f"Crucible radius {R:.1f} cm, melt depth {depth:.1f} cm")
print(f"Melt {T_melt:.0f} K, cold lip {T_cold:.0f} K, hot lip {T_hot:.0f} K")
print(f"Vapour pressure at melt: {pressure(T_melt)/torr:.3e} Torr")
print(f"J_eq at melt: {J_m:.3e} cm^-2 s^-1")
print(f"J_eq at cold lip: {J_eq(T_cold):.3e} cm^-2 s^-1")
print(f"J_eq at hot lip: {J_eq(T_hot):.3e} cm^-2 s^-1")
print(f"d ln J_eq/dT at melt: {100*slope_formula:.2f} % per K")
print(f"Direct view factor rim to melt: {view(depth):.4f}")
print(f"phi at rim, with wall re-emission: {phi_lip:.4f}")
print(f"Incident flux at rim: {J_in:.3e} cm^-2 s^-1")
print(f"Largest Monte Carlo deviation: {100*mc_error:.2f} %")
print("phi averaged over top 0.4 cm of wall (Monte Carlo):")
print(f"  straight {mc[-1]:.3f}, flared {mc_flared[-1]:.3f}, "
      f"narrowed {mc_narrow[-1]:.3f}")
print(f"  wall slopes dr/dz of the last two: {0.1:+.1f}, {-0.1:+.1f}")
print(f"Incident/evaporated, cold lip: {S_cold:.2f}")
print(f"Incident/evaporated, hot lip: {S_hot:.4f}")
print(f"Film growth on cold lip: {rate_cold:.2f} nm/s")
print(f"Film growth on cold lip: {rate_cold*3.6:.1f} um/h")
print(f"Film change on hot lip: {rate_hot:.1f} nm/s")
print(f"Time to clear a 10 um film, hot lip: {1e4/abs(rate_hot):.0f} s")
print(f"Threshold T*: {T_star:.1f} K (simple formula {T_simple:.1f} K)")
print(f"T* below melt by {T_melt-T_star:.1f} K")
print(f"Hot-lip margin above T*: {T_hot-T_star:.1f} K")
for D in (0.5, 1.0, 2.0, 4.0, 8.0):
    f = wall_flux(D)[2]
    assert f < 0.5
    print(f"Depth {D:.1f} cm: phi rim {f:.4f}, T* {threshold(f):.1f} K")
print(f"Limit phi = 1/2: T* {threshold(0.5):.1f} K")
print(f"Wet hot band 0.5 cm: emission/J_eq(melt) {E_hot:.3f}")
print(f"  largest incidence on band/J_eq(melt) {incident_wet[band].max():.3f}")
print(f"  largest incidence on dry wall {incident_wet[~band].max():.3f}")
print(f"Critical drop radius, cold lip: {r_crit:.2f} nm")
print(f"Beam at wafer {wafer:.0f} cm from melt, melt part: "
      f"{beam_melt:.2e} cm^-2 s^-1")
print(f"Beam at wafer, wall part: {beam_wall:.2e} cm^-2 s^-1")
print(f"GaAs growth: {(beam_melt+beam_wall)/site_density:.2f} monolayers/s")
print(f"Curvature effect, 1 um radius: {100*kelvin:+.2f} % evaporation")
print(f"Vapour mean free path (0.4 nm atoms): {free_path:.1f} cm")
print(f"Heat-capacity change -1 k: {100*heat_capacity:+.2f} % cold-lip flux")
print(f"T* shift if latent heat is 2.6 eV: {shift_L:+.1f} K")
print(f"T* shift if lip condensation/evaporation ratio 0.9, melt emission fixed: {shift_stick:+.1f} K")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Latent heat (rough): 2.70 eV per atom
Reference pressure (rough): 1.0e-03 Torr at 1210 K
Liquid density (rough): 5.6 g/cm3
Surface tension (rough): 700 erg/cm2
Atomic volume: 2.067e-23 cm3
Crucible radius 1.0 cm, melt depth 4.0 cm
Melt 1200 K, cold lip 1050 K, hot lip 1250 K
Vapour pressure at melt: 8.059e-04 Torr
J_eq at melt: 9.787e+16 cm^-2 s^-1
J_eq at cold lip: 2.510e+15 cm^-2 s^-1
J_eq at hot lip: 2.725e+17 cm^-2 s^-1
d ln J_eq/dT at melt: 2.13 % per K
Direct view factor rim to melt: 0.0125
phi at rim, with wall re-emission: 0.1633
Incident flux at rim: 1.598e+16 cm^-2 s^-1
Largest Monte Carlo deviation: 0.92 %
phi averaged over top 0.4 cm of wall (Monte Carlo):
  straight 0.195, flared 0.125, narrowed 0.311
  wall slopes dr/dz of the last two: +0.1, -0.1
Incident/evaporated, cold lip: 6.37
Incident/evaporated, hot lip: 0.0586
Film growth on cold lip: 2.78 nm/s
Film growth on cold lip: 10.0 um/h
Film change on hot lip: -53.0 nm/s
Time to clear a 10 um film, hot lip: 189 s
Threshold T*: 1120.7 K (simple formula 1122.1 K)
T* below melt by 79.3 K
Hot-lip margin above T*: 129.3 K
Depth 0.5 cm: phi rim 0.3963, T* 1158.2 K
Depth 1.0 cm: phi rim 0.3262, T* 1149.7 K
Depth 2.0 cm: phi rim 0.2424, T* 1137.1 K
Depth 4.0 cm: phi rim 0.1633, T* 1120.7 K
Depth 8.0 cm: phi rim 0.1009, T* 1101.4 K
Limit phi = 1/2: T* 1168.4 K
Wet hot band 0.5 cm: emission/J_eq(melt) 2.784
  largest incidence on band/J_eq(melt) 1.114
  largest incidence on dry wall 1.119
Critical drop radius, cold lip: 1.08 nm
Beam at wafer 20 cm from melt, melt part: 2.44e+14 cm^-2 s^-1
Beam at wafer, wall part: 6.33e+13 cm^-2 s^-1
GaAs growth: 0.49 monolayers/s
Curvature effect, 1 um radius: +0.20 % evaporation
Vapour mean free path (0.4 nm atoms): 21.7 cm
Heat-capacity change -1 k: -0.93 % cold-lip flux
T* shift if latent heat is 2.6 eV: -2.9 K
T* shift if lip condensation/evaporation ratio 0.9, melt emission fixed: -4.3 K
ALL CHECKS PASSED
```
